Does deposited energy divided by band gap give the pair yield?

**Question**

I am estimating how many electron-hole pairs one EUV photon makes in a tin-oxide-type resist. The photon has a wavelength of 13.5 nm, so its energy is 91.84 eV, and I take the band gap to be 4 eV. Making a pair means lifting one electron across the gap, which costs 4 eV. Energy is conserved, and the photon is completely absorbed. I therefore get 91.84/4 ≈ 23 pairs. Is that the yield? If it is not, where does the missing energy go, and can the loss be calculated rather than put in as a fudge factor?

**Answer**

Your 23 is an upper bound on the number of free pairs. It would be the yield only if every electron and every hole ended at its band edge, with no energy given to the lattice on the way. The energy ledger shows this without any model of the collisions. A model is needed only to say how far below the bound the yield lies.

**The ledger**

Let G be the gap. I measure the kinetic energy of an electron upward from the conduction band edge, and that of a hole downward from the valence band edge. Energies are in eV.

Start with one carrier of kinetic energy E. Two things can happen to it. In an impact ionization it makes a new pair: one carrier becomes three, and their kinetic energies add up to the old one minus G. In a phonon emission it loses ħω. A carrier that has fallen below the ionization threshold can make no more pairs, and I call its kinetic energy at that moment residual.

Suppose the cascade makes N pairs. Each ionization adds two carriers, so 2N+1 carriers remain. If K is their total residual energy and L the energy already given to phonons, conservation reads

E = N G + K + L.

Since K and L cannot be negative, N ≤ E/G, with equality only if K = L = 0.

To get the cost of a pair, add G/2 to both sides:

E + G/2 = (N + 1/2) G + K + L.

This amounts to counting every carrier's energy from midgap. Now divide by N + 1/2, and define the mean residual energy per carrier, k = K/(2N+1), and the phonon loss per pair of final carriers, l = L/(N + 1/2). Because K/(N + 1/2) = 2K/(2N+1) = 2k,

(E + G/2)/(N + 1/2) = G + 2k + l.

From here on N, K and L stand for averages over many cascades. The identity is linear in them before the division, so it still holds. If the left side settles to a constant ε at high energy, then ε is the energy that each further pair costs, and

ε = G + 2k + l.

The factor 2 is there because a pair leaves two moving carriers. Unless it drives some chemistry, the residual energy 2k also ends as heat, but after the last chance to ionize. The split between 2k and l thus records when energy is lost, while the sum 2k + l is the energy per pair that is not stored as gap energy.

**How three carriers share the energy**

To find k and l, I assume parabolic bands, equal treatment of electrons and holes, and an ionization probability set by the number of available final states, without momentum selection. The threshold is then G. Recombination, trapping, escape and excitons are left out.

After an ionization the kinetic energies a, b and c add up to F = E − G. In a parabolic band the density of states grows as the square root of the energy, so each way of sharing has weight √(abc). Hold a fixed and write s = F − a. The integral over b is the area of a semicircle of radius s/2:

∫₀ˢ √(b(s − b)) db = (1/2) π (s/2)² = π s²/8.

The integral over a is then

(π/8) ∫₀ᶠ √a (F − a)² da = (π/8) F^(7/2) (2/3 − 4/5 + 2/7) = (π/8)(16/105) F^(7/2) = (2π/105) F^(7/2),

where the upper limit is F. Two results follow. The ionization rate rises as F^(7/2), so it is very small just above threshold. And the fraction x = a/F taken by one carrier has the density

p(x) = (105/16) √x (1 − x)²,

with mean 1/3 by symmetry. Effective masses multiply the densities of states by constants, so they drop out of p(x).

**The competition with phonons**

I take the two rates to be

ionization: W_i ((E − G)/G)^(7/2)
phonon emission: W_p √((E − ħω)/G).

The second form assumes a constant coupling times the density of final states. Let P(E) be the ionization rate divided by the sum of both rates. The next event is then an ionization with probability P, and the mean number of pairs obeys

N(E) = (1 − P) N(E − ħω) + P [1 + 3⟨N(xF)⟩],

with N = 0 below threshold. The brackets ⟨ ⟩ mean an average over p(x), and the 3 counts the products. K and L obey similar equations: K starts from K = E below threshold, and L gains ħω at each emission.

Far above threshold P tends to 1. Try a straight line, N(E) = E/ε + c. Since ⟨x⟩ = 1/3,

E/ε + c = 1 + 3[(E − G)/(3ε) + c] = 1 + E/ε − G/ε + 3c.

The terms in E cancel, leaving −2c = 1 − G/ε, or c = (G/ε − 1)/2. Therefore

N + 1/2 = (E + G/2)/ε.

This is the constant ratio that the ledger needed. The trial uses the line even for slow products, where it is wrong, but the chance that a given product is slow falls as (G/F)^(3/2). This makes the line plausible without proving that the solution approaches it, so I compared it with the full numerical solution for the example below. With ε taken from the slope between 50 and 88 eV, the line agrees within 0.02 pairs at 30, 45 and 85 eV, both with and without phonons.

The slope itself does not follow from this argument. It depends on what happens near threshold, and the full equation has to be solved for it.

**Residual motion alone**

Switch the phonons off, so that P = 1 everywhere above threshold. G is then the only energy in the equation, and ε/G must be a pure number. The solution gives 1.585. For your gap ε = 6.34 eV, made up of 4 eV for the gap and 2 × 1.17 eV of residual motion. Even with no phonon emission during the cascade, dividing by G is wrong.

The first step shows why. A carrier with E between G and 2G makes one pair. The three products share E − G, which is less than G, so none of them can ionize again. At E just below 2G, almost a whole gap's worth of energy is left over, but it is spread over three carriers and no one of them can use it. This is also where the straight line fails: at E = G it gives 1.5/1.585 − 0.5 = 0.45 pairs, whereas the yield there jumps from 0 to 1.

**Your photon, with phonons**

I take ħω = 0.08 eV, W_i = 10¹⁵ s⁻¹ and W_p = 5×10¹⁴ s⁻¹. The solution is k = 1.89 eV and l = 0.30 eV, so

ε = 4.00 + 3.79 + 0.30 = 8.09 eV.

A pair costs about twice the gap, and a fraction 1 − 4/8.09 ≈ 0.5 of the energy is not stored as gap energy.

Phonons have raised ε by 8.09 − 6.34 = 1.75 eV, yet only 0.30 eV of this is energy emitted before the carriers reach threshold. The other 1.45 eV appears as larger residual motion. To see how, take a carrier at 5 eV, which is 1 eV above threshold. Relative to W_i, its ionization rate is (1/4)^(7/2) = 0.0078 and its phonon rate is 0.5 √(4.92/4) = 0.55. It ionizes at the next event with probability 0.014, and this probability shrinks as it loses energy. It has at most 13 such chances before it is below threshold, so it ionizes with a probability below 13 × 0.014 ≈ 0.18. Otherwise it slips under the threshold and keeps between 3.92 and 4 eV of kinetic energy, which can no longer make a pair. About 1 eV lost in small phonon steps thus strands almost 4 eV of kinetic energy.

For the photon, one pair exists from the start, and its electron and hole share hν − G. If both are far above threshold, adding their two straight lines gives the total number of pairs

M = 1 + (hν − G + G)/ε − 1 = hν/ε.

If the hole starts at the band top, it makes no pairs, and the electron has all of hν − G = 87.84 eV:

M = 1 + (hν − G + G/2)/ε − 1/2 = 1/2 + (hν − G/2)/ε.

With your numbers this is 0.5 + 89.84/8.09 = 11.6 pairs. The full equation gives 10.608 pairs from the electron, or 11.6 with the first pair. An event-by-event random simulation of 20,000 cascades, with the same rates and start energy, gave 10.609 ± 0.007 for the electron. The naive count is too high by a factor 22.96/11.61 ≈ 2.0.

The yield also varies from photon to photon. Its standard deviation in the simulation is about 1.0 pair, whereas independent random events with the same mean would give √11.6 ≈ 3.4.

For a dose of 30 mJ/cm², 20.4 photons fall on each nm². With an absorption coefficient of 0.02 nm⁻¹, 0.41 photons are absorbed per nm³ at the surface. The cascade then makes 4.7 pairs per nm³ over the whole exposure, where the naive count gives 9.4. Both figures place the pairs where the photon was absorbed and ignore electrons that leave the film.

**What momentum conservation changes**

In a crystal, collisions also conserve crystal momentum, which can raise the threshold. In a disordered film, as a resist usually is, this rule is weakened, so I use it here only to test how sensitive the yield is to the threshold. I take free-particle masses and leave out momentum exchange with the lattice. Let an electron of mass m_e make a second electron and a hole of mass m_h. For a given total momentum, the products have the least kinetic energy when they share one velocity, because moving momentum from a faster to a slower particle lowers the sum. They then act as one body of mass 2m_e + m_h, with kinetic energy E m_e/(2m_e + m_h). The energy balance requires

E − G ≥ E m_e/(2m_e + m_h), hence E ≥ G (2m_e + m_h)/(m_e + m_h).

For equal masses the threshold is 3G/2 = 6 eV. Raising it to this value, with the rates above it and the sharing law held fixed, gives ε = 8.5 eV and 11.0 pairs per photon.

A quick estimate assumes that the residual carriers fill all states below the threshold E_th evenly. Their mean energy is then (2/5)/(2/3) E_th = (3/5) E_th, and ε = G + (6/5) E_th = 11.2 eV. The phonon-free cascade with the same threshold gives 8.2 eV. For these rates the residual carriers sit lower in the band than even filling supposes: their mean energy is 2.1 eV without phonons and about 2.25 eV with them, against 3.6 eV. Much stronger phonon coupling pushes them up towards the threshold. The estimate should therefore not be used as a law.

**How far to trust the number for a real resist**

The gap, phonon energy and absorption coefficient are rough typical values for a tin-oxide-type resist. The two rates are order-of-magnitude guesses. The ionization law also cannot hold far above threshold: at 88 eV it gives 4×10¹⁹ s⁻¹, far beyond any real collision rate. The yield hardly depends on this, because a hot carrier that ionizes at only 10¹⁶ s⁻¹ still loses very little energy to phonons before it does so. Dividing or multiplying the phonon rate by five, with all else fixed, moves ε to 7.6 or 8.9 eV.

The gap matters a great deal, since the yield varies roughly as 1/G: an error of 1 eV in it shifts the yield by two to four pairs. At a fixed gap, the assumption that matters most among those I could size is the wide parabolic valence band. In the opposite limit, holes have no kinetic energy and two electrons share F. The ionization rate then rises as F² (I kept its scale W_i), and the yield becomes 15.1 pairs, 30% above 11.6. A resist built from small metal-oxide clusters may have a narrow valence band. If that band is well narrower than the gap, the yield is shifted in this direction, though by less than in the limit of zero width: a parabolic valence band cut off at 1 or 2 eV, with the ionization rate again equal to W_i at F = G, gives roughly 13.6 or 12.7 pairs. The trend is not monotonic, since widths of 4 and 6 eV give 11.5 and 11.0, slightly below the wide-band value. A narrow conduction band, which such clusters may also have, is outside this model. The 15.1 depends on the rate scale I kept. Multiplying or dividing the phonon rate by five moves it to 13.9 or 15.8, and with no phonons at all it is 17, still well below 23.

Other changes are smaller. If every carrier above 20 eV loses energy by exciting a 20 eV plasmon, which decays into one pair, the yield is 11.9. If the photon leaves a deep hole with 20 eV of kinetic energy, a crude stand-in for absorption by a tin core level, it is 11.4. Phonon absorption at 300 K makes no visible difference.

The ratio ε/G ≈ 2 belongs to these parameters and is not universal. In silicon, for comparison, the measured pair energy is roughly 3.6 eV for a gap of roughly 1.1 eV, a ratio above 3. Wide-gap crystals come closer: roughly 13 eV for 5.5 eV in diamond and roughly 7.5 eV for 3.2 eV in 4H-SiC, ratios of about 2.3 to 2.4. Such a ratio at a 4 eV gap would mean about 10 pairs per photon, so the model with my guessed rates may be on the high side.

Finally, the bound E/G counts free pairs. A bound exciton or an excitation of a gap state costs less than G, so the number of all excitations is not limited by it. Nor is the number of pairs the number of chemical events: that needs a further yield, namely the chance that a pair, or a slow residual electron, changes a bond. For free pairs in your resist, and for a gap of 4 eV, I would replace 23 by about 10 to 12, the upper figure from this model and the lower from the ratios measured in wide-gap crystals, and allow for about 14 to 16 if the valence band is very narrow. The numerical output below lists the main values used here.

Numbers as computed

```
gap: 4.00 eV; phonon: 0.08 eV
ionization rate scale: 1.0e+15 1/s
phonon rate scale: 5.0e+14 1/s
photon wavelength: 13.5 nm
photon energy: 91.84 eV
first electron kinetic energy: 87.84 eV
naive yield, photon energy/gap: 22.96 pairs
pair energy, no phonons: 6.34 eV
pair energy/gap, no phonons: 1.585
mean residual, no phonons: 1.171 eV
pair energy, with phonons: 8.09 eV
pair energy/gap, with phonons: 2.022
mean residual per carrier: 1.893 eV
residual part per pair: 3.79 eV
phonon part per pair: 0.30 eV
fraction not stored as gap energy: 0.505
pairs made by first electron: 10.608
same, random simulation: 10.609 +- 0.007
residual, random simulation: 1.894 eV
photon yield, hole at band top: 11.61 pairs
same, straight-line law: 11.61 pairs
photon energy per pair made: 7.91 eV
naive yield/true yield: 1.98
standard deviation of yield: 0.98 pairs
variance/mean of photon yield: 0.082
dose: 30 mJ/cm2
absorption coefficient: 0.020 1/nm
incident photons: 20.4 per nm2
absorbed at surface: 0.408 per nm3
pair density, naive: 9.36 per nm3
pair density, cascade: 4.73 per nm3
equal-mass momentum threshold: 6.00 eV
electron threshold/gap, masses 0.3 and 1.5: 1.167
hole threshold/gap, same masses: 1.833
pair energy, momentum threshold: 8.53 eV
same, no phonons: 8.22 eV
even-filling estimate: 11.20 eV
yield, momentum threshold: 11.03 pairs
yield, holes without motion: 15.08 pairs
plasmon energy: 20.0 eV
yield, plasmon losses: 11.92 pairs
deep-hole kinetic energy: 20.0 eV
yield, deep initial hole: 11.37 pairs
photon energy/pair energy: 11.36 pairs
phonon occupation at 300 K: 0.047
yield at 300 K: 11.62 +- 0.01 pairs
pair energy, phonon rate / 5: 7.55 eV
pair energy, phonon rate x 5: 8.86 eV
```
